**Wet and dry oxidation of silicon: solubility against diffusivity**

The program examines the growth law \(x^2-x_0^2+A(x-x_0)=Bt\), with \(A=2D/k\) and \(B=2DC^*/N\). Here \(x\) is the oxide thickness, \(x_0\) its initial value, \(t\) the time, \(D\) the effective diffusivity, \(C^*\) the oxidant solubility, \(k\) the interface rate coefficient and \(N\) the number of oxidant molecules used per volume of oxide. A moving-boundary diffusion solver, which assumes no steady profile, asserts the thicknesses, the fluxes, the thick and thin limits, and the solubility threshold from both sides. For rough typical parameters at 1000 °C and 1 atm, growth from 20 to 500 nm takes 29.2 h in oxygen and 1.24 h in steam. Giving water the solubility of oxygen, with its other parameters fixed, raises its time to 745 h. A second solver asserts that reversible binding of water as hydroxyl delays its arrival but leaves the steady flux unchanged. It also asserts that this flux falls to a quarter when the mobile solubility does, while the total dissolved water falls by less; the printed ratio for the total is 0.475 in the example.

## Check in Python

```python
"""Why steam can oxidize silicon faster than O2 although water diffuses slowly.

Result under test: x^2 - x0^2 + A (x - x0) = B t, A = 2D/k, B = 2 D C/N.
x: oxide thickness, x0: initial thickness, t: time, D: effective diffusivity,
C: dissolved oxidant concentration at the outer surface, k: interface rate
coefficient, N: oxidant molecules consumed per volume of new oxide.
In the diffusion limit steam wins if C_water/C_O2 > 2 D_O2/D_water.
A moving-boundary diffusion solver supplies the independent answer.
A second solver tests reversible binding of water as hydroxyl.
All material parameters are rough typical values near 1000 C and 1 atm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

UM2_H = 1e8 * 3600.0       # cm^2/s to um^2/h
UM_H = 1e4 * 3600.0        # cm/s to um/h


def grow(D, k, C, N, x0, hours):
    """Solve diffusion in a growing oxide; return thickness and flux.

    Inputs in cm, s except x0 (um) and hours. No steady profile is assumed.
    The coordinate y = depth/thickness runs from gas side 0 to silicon 1.
    """
    diff, react, eps = D * UM2_H, k * UM_H, C / N
    cells = 20
    dy = 1.0 / cells
    y = np.arange(1, cells) * dy

    def interface(c, x):
        # diffusion flux = reaction + filling of newly made oxide
        g = diff / (2 * dy * x)
        supply = g * (4 * c[-1] - c[-2])
        b = react + 3 * g
        return 2 * supply / (b + np.sqrt(b * b + 4 * react * eps * supply))

    def rhs(_, state):
        c, x = state[:-1], state[-1]
        ci = interface(c, x)
        full = np.concatenate(([1.0], c, [ci]))
        speed = react * eps * ci
        curve = (full[2:] - 2 * full[1:-1] + full[:-2]) / dy**2
        slope = (full[2:] - full[:-2]) / (2 * dy)
        dc = diff * curve / x**2 + y * speed * slope / x
        return np.append(dc, speed)

    ci0 = 1 / (1 + react * x0 / diff)
    start = np.append(1 - (1 - ci0) * y, x0)
    sol = solve_ivp(rhs, (0, hours), start, method="BDF",
                    rtol=1e-7, atol=1e-10)
    assert sol.success
    end = sol.y[:, -1]
    return end[-1], k * C * interface(end[:-1], end[-1])


def permeate(inlet, binding):
    """Diffusion through a fixed slab with reversible hydroxyl binding.

    Unit length, mobile diffusivity and reference mobile solubility.
    Bound water b reaches equilibrium with mobile water m at b^2 = q m.
    Returns steady outlet flux, half-rise time, and total water at inlet.
    """
    cells, q = 40, 81.0
    dy = 1.0 / cells
    rate = 500.0 if binding else 0.0

    def rhs(_, state):
        m, b = state[:cells - 1], state[cells - 1:]
        full = np.concatenate(([inlet], m, [0.0]))
        net = rate * (m - b * b / q)
        dm = (full[2:] - 2 * m + full[:-2]) / dy**2 - net
        return np.concatenate((dm, net))

    times = np.geomspace(1e-3, 300, 2500)
    sol = solve_ivp(rhs, (0, 300), np.zeros(2 * (cells - 1)), method="BDF",
                    t_eval=times, rtol=1e-7, atol=1e-9)
    assert sol.success
    flux = sol.y[cells - 2] / dy
    half = times[np.argmax(flux > 0.5 * flux[-1])]
    total = inlet + (np.sqrt(q * inlet) if binding else 0.0)
    return flux[-1], half, total


# Inputs: cm, s, molecules/cm^3
T = 1000 + const.zero_Celsius
density, molar_mass = 2.2, 60.08       # g/cm^3, g/mol
n_oxide = density * const.N_A / molar_mass
D_d, C_d, k_d = 7e-9, 5e16, 8e-4       # oxygen
D_w, C_w, k_w = 6e-10, 3e19, 5e-5      # water, all dissolved forms
N_d, N_w = 2 * n_oxide / 2, 2 * n_oxide / 1   # O atoms needed / carried
x0, x1 = 0.020, 0.500                 # um


def constants_AB(D, k, C, N):
    return 2 * D / k * 1e4, 2 * D * C / N * UM2_H


def growth_time(D, k, C, N):
    A, B = constants_AB(D, k, C, N)
    return (x1**2 - x0**2 + A * (x1 - x0)) / B


def steady_flux(D, k, C, x):
    return C / (1 / k + x * 1e-4 / D)


dry, wet = (D_d, k_d, C_d, N_d), (D_w, k_w, C_w, N_w)
poor = (D_w, k_w, C_d, N_w)            # water with oxygen's solubility
A_d, B_d = constants_AB(*dry)
A_w, B_w = constants_AB(*wet)
t_d, t_w, t_poor = [growth_time(*case) for case in (dry, wet, poor)]

# Growth law and flux against the moving-boundary solution
sim = []
for case, hours in ((dry, t_d), (wet, t_w), (poor, t_poor)):
    x_end, f_end = grow(*case, x0, hours)
    assert abs(x_end / x1 - 1) < 1e-3  # storage is neglected in the law
    f_law = steady_flux(case[0], case[1], case[2], x1)
    assert abs(f_end / f_law - 1) < 2e-3
    sim.append((x_end, f_end))
assert sim[1][1] > sim[0][1] > sim[2][1]
# At one common time, only the solubility change reverses the order
x_dry_same = grow(*dry, x0, t_w)[0]
x_poor_same = grow(*poor, x0, t_w)[0]
assert x1 * 0.999 > x_dry_same > x_poor_same


# Diffusion limit: make the reaction very fast, infer B from the solver
def simulated_B(D, C, N):
    hours = (x1**2 - x0**2) / (2 * D * C / N * UM2_H)
    x_end = grow(D, 1.0, C, N, x0, hours)[0]
    return (x_end**2 - x0**2) / hours


B_sim_d = simulated_B(D_d, C_d, N_d)
B_sim_w = simulated_B(D_w, C_w, N_w)
assert abs(B_sim_d / B_d - 1) < 2e-3
assert abs(B_sim_w / B_w - 1) < 2e-3
C_threshold = C_d * 2 * D_d / D_w
assert simulated_B(D_w, 0.9 * C_threshold, N_w) < B_sim_d
assert simulated_B(D_w, 1.1 * C_threshold, N_w) > B_sim_d

# Thin limit: the solver's growth-rate ratio follows k C/N
thin = []
for D, k, C, N in (dry, wet):
    hours = 0.0005 / (k * C / N * UM_H)
    thin.append(grow(D, k, C, N, 0.001, hours)[1] / N)
linear_ratio = (B_w / A_w) / (B_d / A_d)
assert abs(thin[1] / thin[0] / linear_ratio - 1) < 0.01  # finite thickness

# Reversible binding: assumed mobile fraction 0.1 at the reference pressure
flux_free, half_free, total_free = permeate(1.0, False)
flux_bound, half_bound, total_bound = permeate(1.0, True)
flux_quarter, _, total_quarter = permeate(0.25, True)
assert abs(flux_free - 1) < 1e-4
assert abs(flux_bound / flux_free - 1) < 1e-4
assert abs(flux_quarter / flux_bound - 0.25) < 1e-4
assert half_bound > 5 * half_free
assert total_quarter / total_bound > 0.3
mobile_fraction = 1 / total_bound
D_mobile = D_w / mobile_fraction
slab_time = (x1 * 1e-4)**2 / D_mobile
permeability_ratio = D_w * C_w / (D_d * C_d)

# Sizes of neglected effects, using rough assumed parameters
gas_density = const.atm / (const.k * T) * 1e-6
gas_transfer = 2.0 / 1.0               # gas diffusivity / film width, cm/s
depletion = steady_flux(D_w, k_w, C_w, x0) / gas_transfer / gas_density
slow_face = 1.7
t_d_face = growth_time(D_d, k_d / slow_face, C_d, N_d)
t_w_face = growth_time(D_w, k_w / slow_face, C_w, N_w)
steam_trace = 1e-3
trace_gain = steam_trace * (B_w / B_d - 1)
stress, volume = 0.1e9, 0.05e-27       # Pa, m^3
stress_factor = np.exp(-2 * stress / 3 * volume / (const.k * T))
reversal_pressure = np.log(B_w / B_d) * const.k * T / volume

print(f"Temperature: {T:.2f} K; pressure: {const.atm/const.torr:.0f} Torr")
print(f"Oxide density: {density:.1f} g/cm3; SiO2 units: {n_oxide:.3e} cm^-3")
print(f"Oxidant used per oxide volume, O2: {N_d:.3e} cm^-3")
print(f"Oxidant used per oxide volume, H2O: {N_w:.3e} cm^-3")
print(f"Effective D, O2: {D_d:.1e}; H2O: {D_w:.1e} cm2/s")
print(f"Solubility, O2: {C_d:.1e}; H2O: {C_w:.1e} cm^-3")
print(f"Interface k, O2: {k_d:.1e}; H2O: {k_w:.1e} cm/s")
print(f"Diffusivity ratio O2/H2O: {D_d/D_w:.2f}")
print(f"Solubility ratio H2O/O2: {C_w/C_d:.0f}")
print(f"Permeability ratio H2O/O2: {permeability_ratio:.1f}")
print(f"Threshold solubility ratio: {C_threshold/C_d:.2f}")
print(f"Threshold water solubility: {C_threshold:.3e} cm^-3")
print(f"A, dry: {A_d*1e3:.1f} nm; wet: {A_w*1e3:.1f} nm")
print(f"B, dry: {B_d:.5f}; wet: {B_w:.4f} um2/h")
print(f"B from solver, dry: {B_sim_d:.5f}; wet: {B_sim_w:.4f} um2/h")
print(f"Wet/dry B ratio: {B_w/B_d:.2f}")
print(f"Wet/dry thin-oxide rate ratio: {linear_ratio:.2f}")
print(f"Initial and final thickness: {x0*1e3:.0f}, {x1*1e3:.0f} nm")
print(f"Growth time, dry: {t_d:.2f} h; wet: {t_w:.3f} h")
print(f"Growth time ratio dry/wet: {t_d/t_w:.2f}")
print(f"Growth time, water with O2 solubility: {t_poor:.0f} h")
print(f"Solver final thickness, dry: {sim[0][0]*1e3:.2f} nm")
print(f"Solver final thickness, wet: {sim[1][0]*1e3:.2f} nm")
print(f"Dry thickness after the wet growth time: {x_dry_same*1e3:.1f} nm")
print(f"Low-solubility water, same time: {x_poor_same*1e3:.1f} nm")
for label, case, result in zip(("O2", "H2O", "H2O at O2 solubility"),
                               (dry, wet, poor), sim):
    print(f"Flux at final thickness, {label}: {result[1]:.3e} /(cm2 s)")
for label, D, k in (("dry", D_d, k_d), ("wet", D_w, k_w)):
    share = (x1 * 1e-4 / D) / (1 / k + x1 * 1e-4 / D)
    print(f"Diffusion share of resistance at end, {label}: {100*share:.1f} %")
print(f"Assumed mobile water fraction: {mobile_fraction:.2f}")
print(f"Mobile water D for that fraction: {D_mobile:.1e} cm2/s")
print(f"Mobile water solubility: {C_w*mobile_fraction:.1e} cm^-3")
print(f"Steady flux with binding / without: {flux_bound/flux_free:.5f}")
print(f"Half-rise time without binding: {half_free*slab_time:.3f} s")
print(f"Half-rise time with binding: {half_bound*slab_time:.2f} s")
print(f"Quarter pressure, flux ratio: {flux_quarter/flux_bound:.4f}")
print(f"Quarter pressure, total water ratio: {total_quarter/total_bound:.3f}")
print(f"Mobile solubility if D equals O2: {D_w*C_w/D_d:.2e} cm^-3")
print(f"Wet gas depletion at start: {100*depletion:.4f} %")
print(f"Stored/consumed scale C/N, wet: {100*C_w/N_w:.3f} %")
print(f"Assumed slower crystal face: k divided by {slow_face:.1f}")
print(f"Times on slower face, dry: {t_d_face:.2f}; wet: {t_w_face:.3f} h")
print(f"Steam trace in O2: {steam_trace*1e6:.0f} ppm")
print(f"Increase of dry B by this trace: {100*trace_gain:.2f} %")
print(f"Assumed biaxial compression: {stress/1e9:.1f} GPa")
print(f"Assumed diffusion activation volume: {volume*1e27:.2f} nm3")
print(f"Diffusivity factor from this stress: {stress_factor:.3f}")
print(f"Pressure on wet oxide alone to equal B: {reversal_pressure/1e9:.2f} GPa")
print("every check passed")
```

Output:

```
Temperature: 1273.15 K; pressure: 760 Torr
Oxide density: 2.2 g/cm3; SiO2 units: 2.205e+22 cm^-3
Oxidant used per oxide volume, O2: 2.205e+22 cm^-3
Oxidant used per oxide volume, H2O: 4.410e+22 cm^-3
Effective D, O2: 7.0e-09; H2O: 6.0e-10 cm2/s
Solubility, O2: 5.0e+16; H2O: 3.0e+19 cm^-3
Interface k, O2: 8.0e-04; H2O: 5.0e-05 cm/s
Diffusivity ratio O2/H2O: 11.67
Solubility ratio H2O/O2: 600
Permeability ratio H2O/O2: 51.4
Threshold solubility ratio: 23.33
Threshold water solubility: 1.167e+18 cm^-3
A, dry: 175.0 nm; wet: 240.0 nm
B, dry: 0.01143; wet: 0.2939 um2/h
B from solver, dry: 0.01142; wet: 0.2938 um2/h
Wet/dry B ratio: 25.71
Wet/dry thin-oxide rate ratio: 18.75
Initial and final thickness: 20, 500 nm
Growth time, dry: 29.19 h; wet: 1.241 h
Growth time ratio dry/wet: 23.52
Growth time, water with O2 solubility: 745 h
Solver final thickness, dry: 500.00 nm
Solver final thickness, wet: 499.94 nm
Dry thickness after the wet growth time: 72.9 nm
Low-solubility water, same time: 22.2 nm
Flux at final thickness, O2: 5.957e+12 /(cm2 s)
Flux at final thickness, H2O: 2.903e+14 /(cm2 s)
Flux at final thickness, H2O at O2 solubility: 4.839e+11 /(cm2 s)
Diffusion share of resistance at end, dry: 85.1 %
Diffusion share of resistance at end, wet: 80.6 %
Assumed mobile water fraction: 0.10
Mobile water D for that fraction: 6.0e-09 cm2/s
Mobile water solubility: 3.0e+18 cm^-3
Steady flux with binding / without: 1.00000
Half-rise time without binding: 0.058 s
Half-rise time with binding: 0.98 s
Quarter pressure, flux ratio: 0.2500
Quarter pressure, total water ratio: 0.475
Mobile solubility if D equals O2: 2.57e+18 cm^-3
Wet gas depletion at start: 0.0112 %
Stored/consumed scale C/N, wet: 0.068 %
Assumed slower crystal face: k divided by 1.7
Times on slower face, dry: 34.34; wet: 1.516 h
Steam trace in O2: 1000 ppm
Increase of dry B by this trace: 2.47 %
Assumed biaxial compression: 0.1 GPa
Assumed diffusion activation volume: 0.05 nm3
Diffusivity factor from this stress: 0.827
Pressure on wet oxide alone to equal B: 1.14 GPa
every check passed
```
